# The biaxial modulus of c-plane GaN and the role of C44

## Problem

A GaN film has its hexagonal c axis along the surface normal. The substrate imposes the same elastic strain $e$ along every direction in the film plane, and the top surface is free. The stiffnesses are $C_{11}=390$, $C_{12}=145$, $C_{13}=106$ and $C_{33}=398$ GPa.

(a) Show that the in-plane stress is $Me$ with a biaxial modulus $M$ of about 479 GPa, and that the shear stiffness $C_{44}$ does not enter.

(b) Find out whether $C_{44}$ stays absent when the surface is tilted away from the c-plane.

(c) Find the stress and the stored energy of a film 1000 nm thick with $e=-0.20$ percent, and judge how many digits of $M$ can be trusted.

The axes $x$ and $y$ lie in the c-plane and $z$ is along c. Tension and extension are positive. Strains $e_{ij}$ are tensor components, so the engineering shear strain is $2e_{xz}$. The strain $e$ is the elastic strain actually present in the film, after any plastic relaxation. The film is treated as linear elastic and uniform. The elastic relations contain no physical constant, so they read the same in atomic units as in GPa.

## A first estimate by scaling

Suppose first that the film could not change its thickness. Stretching along $x$ by $e$ produces a stress $C_{11}e$ along $x$, and stretching along $y$ adds $C_{12}e$. The modulus would be

$$C_{11}+C_{12}=535\ \text{GPa}.$$

The free surface lowers this. In-plane stretching creates a normal stress of order $C_{13}e$. The film removes it by contracting along $z$, with a strain of order $C_{13}e/C_{33}$. Through $C_{13}$ again, this contraction lowers the in-plane stress by an amount of order

$$\frac{C_{13}^2}{C_{33}}\,e=\frac{106^2}{398}\,e\approx 28e\ \text{GPa}.$$

The estimate is therefore $535-28\approx507$ GPa, with an unknown factor of order one in the small correction.

Symmetry suggests what happens to $C_{44}$. This constant resists the shears $e_{xz}$ and $e_{yz}$, which lean the c axis towards some direction in the plane. Equal biaxial strain singles out no such direction. A half turn about c leaves the imposed strain unchanged but reverses any lean, so a unique equilibrium state must have none.

## Exact solution within linear elasticity

### Hooke's law from the sixfold axis

It is worth deriving which stiffnesses can couple to which strains, since the answer about $C_{44}$ rests on this. Group the six strain components as

$$T=e_{xx}+e_{yy},\qquad e_{zz},$$
$$P=e_{xx}-e_{yy}+2i\,e_{xy},\qquad Q=e_{xz}+i\,e_{yz}.$$

When the strain is rotated about $z$ by an angle $\phi$, $T$ and $e_{zz}$ stay fixed, $P$ is multiplied by $e^{2i\phi}$ and $Q$ by $e^{i\phi}$. (Here $e^{i\phi}$ is the exponential, not the strain.) The elastic energy density $w$ is quadratic in the strains and must be unchanged for $\phi=60^\circ$.

The products $TP$, $TQ$, $P^2$, $Q^2$, $PQ$ and $PQ^*$ acquire phases of $120^\circ$, $60^\circ$, $240^\circ$, $120^\circ$, $180^\circ$ and $60^\circ$. None returns to itself, so none may appear. The same holds with $e_{zz}$ in place of $T$. What remains is

$$w=\tfrac14(C_{11}+C_{12})T^2+C_{13}Te_{zz}+\tfrac12C_{33}e_{zz}^2+\tfrac14(C_{11}-C_{12})|P|^2+2C_{44}|Q|^2.$$

The coefficients follow from the usual definitions of the stiffnesses. For example, $e_{xx}$ alone gives $T=P=e_{xx}$ and $w=\tfrac12C_{11}e_{xx}^2$, as it should. Every surviving term is unchanged for any $\phi$, so the elastic response is the same along all directions in the c-plane.

Differentiation gives the stresses. For a shear, $e_{xz}$ and $e_{zx}$ both occur in the work, so $s_{xz}=\tfrac12\,\partial w/\partial e_{xz}$. Hence

$$s_{xx}=C_{11}e_{xx}+C_{12}e_{yy}+C_{13}e_{zz},$$
$$s_{yy}=C_{12}e_{xx}+C_{11}e_{yy}+C_{13}e_{zz},$$
$$s_{zz}=C_{13}(e_{xx}+e_{yy})+C_{33}e_{zz},$$
$$s_{xz}=2C_{44}e_{xz},\qquad s_{yz}=2C_{44}e_{yz},\qquad s_{xy}=(C_{11}-C_{12})e_{xy}.$$

### The free surface

Force balance inside the film reads $\partial_xs_{ix}+\partial_ys_{iy}+\partial_zs_{iz}=0$ for each $i$. Nothing varies along $x$ or $y$, so $s_{iz}$ does not depend on $z$. It vanishes at the free top, and therefore throughout the film:

$$s_{xz}=s_{yz}=s_{zz}=0.$$

This step uses lateral uniformity and fails close to the edge of a film or a mesa.

The first two conditions are $2C_{44}e_{xz}=0$ and $2C_{44}e_{yz}=0$. A stable crystal has $C_{44}>0$, so both shears vanish. This is the one place where $C_{44}$ is used, and its size does not matter.

With $e_{xx}=e_{yy}=e$, the third condition is $2C_{13}e+C_{33}e_{zz}=0$, or

$$e_{zz}=-r\,e,\qquad r=\frac{2C_{13}}{C_{33}}=\frac{212}{398}=0.5327.$$

A film stretched in its plane becomes thinner. Inserting this in $s_{xx}$ gives

$$s_{xx}=(C_{11}+C_{12})e-C_{13}\frac{2C_{13}}{C_{33}}e=Me,$$

$$\boxed{M=C_{11}+C_{12}-\frac{2C_{13}^2}{C_{33}}}$$

and $s_{yy}$ is the same. The numbers are

$$M=390+145-\frac{2\times106^2}{398}=535-56.46=478.5\ \text{GPa},$$

which rounds to 479 GPa. Since 1 GPa is $10^{-21}$ J per cubic angstrom, division by the number of joules in one eV gives $M=2.987$ eV/Å$^3$.

### The same result from the energy

For equal biaxial strain, $T=2e$ and $P=0$. Completing the square in $e_{zz}$ gives

$$w=Me^2+\tfrac12C_{33}(e_{zz}+re)^2+2C_{44}(e_{xz}^2+e_{yz}^2).$$

The free film takes the lowest energy at fixed $e$. Both squared terms then vanish, and $w=Me^2$. There is no factor of one half because two equal stresses do work, each contributing $\tfrac12Me^2$. The constant $C_{44}$ multiplies a strain that is absent.

### Two related cases

If the in-plane strains are unequal, the third traction condition gives $e_{zz}=-C_{13}T/C_{33}$. Adding and subtracting the in-plane stresses then yields

$$s_{xx}+s_{yy}=M(e_{xx}+e_{yy}),$$
$$s_{xx}-s_{yy}=(C_{11}-C_{12})(e_{xx}-e_{yy}).$$

Now $M$ alone no longer describes the film: the difference of the stresses is governed by $C_{11}-C_{12}=245$ GPa. Still $C_{44}$ is absent, because the out-of-plane shears are zero as before.

In an isotropic solid $C_{13}=C_{12}=\lambda$ and $C_{11}=C_{33}=\lambda+2\mu$, and the formula becomes

$$M=2\lambda+2\mu-\frac{2\lambda^2}{\lambda+2\mu}=\frac{2\mu(3\lambda+2\mu)}{\lambda+2\mu}.$$

The shear modulus $\mu$ appears here, and in an isotropic solid $C_{44}=\mu$ as well. There is no conflict. Isotropy ties $C_{44}$ to $(C_{11}-C_{12})/2$, while in a hexagonal crystal it is an independent constant. The statement about $C_{44}$ refers to changing it with the other four held fixed.

## Comparison of estimate and solution

The estimate of 507 GPa lies about 6 percent above the exact 478.5 GPa. It had the right form and sign, but the correction is $2C_{13}^2/C_{33}$ rather than $C_{13}^2/C_{33}$. The factor of two arises because both in-plane strains push on the normal direction, which doubles the contraction. The symmetry argument for $C_{44}$ is confirmed without change.

The clamped value of 535 GPa is 12 percent too high. The energy expression shows why it must be too high: holding $e_{zz}=0$ keeps the term $\tfrac12C_{33}r^2e^2$, which the free film removes.

## Tilted surfaces

### A small tilt

Let the surface normal be $\mathbf n=(0,\sin t,\cos t)$ in crystal axes, and again impose equal strain in the film plane. Take $e=1$ as a unit of strain; the linear theory allows any scale. The most general strain with this in-plane part is

$$e_{ij}=\delta_{ij}-\tfrac12(n_ia_j+a_in_j),$$

because the second term vanishes between two vectors perpendicular to $\mathbf n$. The three components of $\mathbf a$ stand for the three free strains. The energy is even in $a_x$, so its minimum has $a_x=0$. The remaining strains are

$$e_{xx}=1,\qquad e_{yy}=1-a_y\sin t,\qquad e_{zz}=1-a_z\cos t,$$
$$e_{yz}=-\tfrac12(a_z\sin t+a_y\cos t).$$

At $t=0$ the earlier solution has $e_{zz}=-r$, so $a_z=1+r$ and $a_y=0$. For small $t$ write $a_y=b\sin t$. Then $T=2-b\sin^2t$, while $P$ is of order $\sin^2t$ and adds energy only at fourth order. The energy is stationary in $e_{zz}$ at $-r$, so the small change of $e_{zz}$ also matters only at fourth order. To second order,

$$w=M-b\,(C_{11}+C_{12}-C_{13}r)\sin^2t+\tfrac12C_{44}(1+r+b)^2\sin^2t.$$

The bracket in the second term equals $M$. Setting the derivative with respect to $b$ to zero gives $C_{44}(1+r+b)=M$, hence $b=M/C_{44}-(1+r)$. Substitution leads to

$$w-M=\left[-\frac{M^2}{C_{44}}+M(1+r)+\frac{M^2}{2C_{44}}\right]\sin^2t.$$

Define $M(t)$ as the mean of the two in-plane normal stresses divided by the strain. With no traction on the surface, $w$ at unit strain is half the sum of those stresses, which is $M(t)$. Therefore, to leading order in the tilt,

$$M(t)-M=M\left[1+r-\frac{M}{2C_{44}}\right]\sin^2t.$$

So $C_{44}$ does enter, at second order. The tilted film shears, and a small $C_{44}$ makes this relief cheap and lowers the modulus. For small tilts the shift changes sign at $C_{44}=M/[2(1+r)]$, which is 156 GPa here; at 45° the crossing has moved to about 170 GPa. With $C_{44}=100$ GPa the true shift is smaller in size than this leading-order formula by about 6 percent at 10° and about 20 percent at 20°.

### Large tilts

For a tilt of any size, the stiffness tensor can be rotated into film axes and the three linear traction conditions solved numerically. With the four given constants fixed and three round trial values of $C_{44}$, this gives, in GPa:

| Tilt | $C_{44}=50$ | $C_{44}=100$ | $C_{44}=200$ |
|---|---|---|---|
| 0° | 478.5 | 478.5 | 478.5 |
| 45° | 292.6 | 385.8 | 510.1 |
| 90° | 419.2 | 419.2 | 419.2 |

At 45° the modulus depends strongly on $C_{44}$. At 90° the dependence is gone, and this case can be solved by hand. The normal is now $y$, and the imposed strains are $e_{xx}=e_{zz}=1$. The free shears $e_{xy}$ and $e_{yz}$ are not driven and vanish. The condition $s_{yy}=0$ gives $e_{yy}=-(C_{12}+C_{13})/C_{11}$, and the mean in-plane stress is

$$\tfrac12\left[C_{11}+C_{33}+2C_{13}-\frac{(C_{12}+C_{13})^2}{C_{11}}\right]=419.2\ \text{GPa}.$$

Here the two in-plane stresses are in general unequal, since one of them acts along c.

## The film of part (c)

The stress in the film is

$$s=Me=478.5\times(-0.0020)=-0.957\ \text{GPa},$$

which is compressive. The normal strain is $-0.5327\times(-0.20)=+0.1065$ percent, so the film thickens. The force per unit width is the stress times the thickness, $-957$ N/m. With $M=2987$ eV/nm$^3$, the energy per area is

$$Me^2h=2987\times(0.0020)^2\times1000=11.95\ \text{eV/nm}^2.$$

### What the model leaves out

**Errors of the constants.** To first order,

$$\delta M=\delta C_{11}+\delta C_{12}-2r\,\delta C_{13}+\tfrac12r^2\,\delta C_{33}.$$

An error in $C_{13}$ thus counts about as much as one in $C_{11}$, while $C_{33}$ matters little. If each constant may be wrong by 5 GPa, the worst combination of signs in the full formula moves $M$ by 16.2 GPa, or about 3 percent.

**Piezoelectricity.** GaN is polar along c, and strain changes its polarization. If no charge reaches the surfaces, the normal electric displacement cannot change, and a field $E$ builds up. With piezoelectric constants $e_{31}$, $e_{33}$ and permittivity $\varepsilon$,

$$e_{31}T+e_{33}e_{zz}+\varepsilon E=0.$$

The field adds $-e_{31}E$ to $s_{xx}$ and $s_{yy}$, and $-e_{33}E$ to $s_{zz}$. Eliminating $E$ raises $C_{11}$ and $C_{12}$ by $e_{31}^2/\varepsilon$ and $C_{33}$ by $e_{33}^2/\varepsilon$, and changes $C_{13}$ by $e_{31}e_{33}/\varepsilon$. Take the given stiffnesses as those at constant field, with rough values $e_{31}=-0.4$ and $e_{33}=0.7$ C/m$^2$ and a relative permittivity of 10. Then $M$ becomes 486.2 GPa, which is 1.6 percent higher. The change of $C_{13}$ is negative here, which weakens the relaxation. Mobile charge that screens the field removes this stiffening. In the film of part (c) such screening is to be expected: without it, the strain would produce about 26 V across the 1000 nm, many times the 3.4 V that corresponds to the band gap. The 1.6 percent is therefore an upper limit for this film, within the rough constants used, and not an expected shift.

**Nonlinear elasticity.** The mean pressure in the film is $-2s/3=0.64$ GPa. Suppose the local slope of stress against strain rises by roughly 5 GPa per GPa of pressure, an assumed value. At the full strain this slope has then shifted by 3.2 GPa, or 0.7 percent, and the ratio of total stress to total strain by about half as much. This covers only the hydrostatic part of the stress and indicates a size, not a correction.

**Temperature.** With an assumed relative softening of $4\times10^{-5}$ per kelvin and the given constants taken at 300 K, $M$ falls by 1.9 GPa at 400 K and by 19.1 GPa at 1300 K, a rough growth temperature.

**Substrate bending.** This matters if the quoted strain is the one before the wafer is free to bend. Let a film of thickness $h$ sit on a much thicker substrate of thickness $H$ and equal modulus. The film force $Meh$ per width changes the uniform strain of the plate by $-eh/H$. Its moment $MehH/2$, divided by the bending stiffness $MH^3/12$, gives a curvature of size $6eh/H^2$. At the surface, a distance $H/2$ from the middle, this adds $-3eh/H$. The film loses a fraction $4h/H$ of its strain. For $h=1$ µm and $H=500$ µm this is 0.80 percent. On a substrate of different biaxial modulus $M_s$ the fraction is multiplied by $M/M_s$, which lowers it to about 0.6 percent for $M_s$ near 600 GPa and roughly doubles it for $M_s$ near 230 GPa, a rough value for silicon (111). It lowers the stress but leaves $M$ unchanged.

**Offcut.** For a surface 0.5° away from the c-plane, the rotated tensor gives shifts of $-0.118$, $-0.031$ and $+0.012$ GPa for $C_{44}=50$, 100 and 200 GPa. All are negligible here.

### Beside real films

A GaN film grown on a foreign substrate can have a strain of a few tenths of a percent and a thickness near one micrometre, as in the example. For such a film near room temperature, the assumed errors of the elastic constants outweigh each of the physical corrections estimated above. The value 479 GPa follows correctly from the given constants, but for a real film it is only as good as those constants. If each is correct to 5 GPa, $M$ is roughly 480 GPa, uncertain by about 3 percent, and errors of 10 GPa would roughly double that uncertainty. An error of 5 GPa is optimistic. Measured constants of GaN are often quoted with errors of 15 to 20 GPa, which move $M$ by about 30 GPa when combined as independent errors and by about 60 GPa in the worst case. Different published sets give $M$ from roughly 430 to 490 GPa. For real GaN, $M$ is therefore known only to some 5 to 10 percent, and its second digit is already uncertain. At growth temperature, the assumed softening alone lowers it by about 4 percent. Devices made on strongly tilted planes break the c-plane assumption itself. With $C_{44}$ near 100 GPa, a rough value for GaN, the mean modulus at 45° for equal in-plane strain is roughly 390 GPa, about a fifth below the c-plane result, and there $C_{44}$ has to be known. Lattice mismatch on a tilted plane generally strains the two in-plane directions unequally. The stresses must then be found from the rotated stiffness tensor with the actual strains, not from this single modulus.

Numerical values quoted here were computed with a short program.
